# Field-driven topological band inversion in antiparallel MoTe2-WSe2: a program that tests the result

```python
"""Field-driven topological inversion in antiparallel MoTe2 (M) / WSe2 (W).

Result under test: for M holes on metal-on-metal (MM) sites, the W band top
crosses the first M moire band at a moire corner without repulsion, and the
Chern number of the upper band changes from 0 to -1 in one valley.

Symbols: p = momentum from each layer's own band top; q_j = three rotations of
K_W - K_M; kappa = |q_j|; V, phi = M moire potential 2V sum cos(g.r + phi);
T(r) = w sum_j omega^j exp(i q_j.r); top = W band-top energy, relative to M top.
Energies are in meV and lengths in nm unless a name says otherwise.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import minimize_scalar

# Rough typical material and device values; a_W is set by the cell ratio
a_M = 0.355
cells_M, cells_W = 14, 15
a_W = a_M * cells_M / cells_W
mass_M, mass_W = 0.6, 0.4
V0, phi0, w0 = 5.0, np.deg2rad(15.0), 1.5
offset0 = 220.0
layer_distance, eps_hbn, eps_tmd = 0.7, 3.0, 7.0

period = a_M * a_W / (a_M - a_W)
kappa = 4 * np.pi / (3 * period)
kin_unit = const.hbar**2 / (2 * const.m_e) / const.e * 1e21  # meV nm^2
A_M, A_W = kin_unit / mass_M, kin_unit / mass_W
eps_M, eps_W = A_M * kappa**2, A_W * kappa**2
omega = np.exp(2j * np.pi / 3)
angles = 2 * np.pi * np.arange(3) / 3
q = kappa * np.column_stack([np.cos(angles), np.sin(angles)])
B = np.array([q[1] - q[0], q[2] - q[0]])
cutoff = 2.75 * np.linalg.norm(B[0])
integers = np.array([(i, j) for i in range(-7, 8) for j in range(-7, 8)])

base = dict(V=V0, phi=phi0, w=w0, top=-60.0, VW=0.0, phiW=0.0, warp=0.0)


def change(par, **kw):
    return {**par, **kw}


def basis(center):
    G = integers @ B
    keep_M = np.linalg.norm(center + G, axis=1) < cutoff
    keep_W = np.linalg.norm(center + G - q[0], axis=1) < cutoff
    return integers[keep_M], integers[keep_W]


def equal(diff, vector):
    return np.all(diff == np.array(vector), axis=-1)


def hamiltonian(kpts, center, par):
    """Plane-wave Hamiltonians for an array of Bloch vectors."""
    kpts = np.atleast_2d(kpts)
    nM, nW = basis(center)
    m, n = len(nM), len(nM) + len(nW)
    H0 = np.zeros((n, n), complex)
    for block, labels, amp, ph in (
            (slice(0, m), nM, par["V"], par["phi"]),
            (slice(m, n), nW, par["VW"], par["phiW"])):
        diff = labels[:, None] - labels[None]
        for g in ((1, 0), (-1, 1), (0, -1)):
            hop = amp * np.exp(1j * ph) * equal(diff, g)
            H0[block, block] += hop + hop.conj().T
    diff = nM[:, None] - nW[None]
    for j, g in enumerate(((0, 0), (1, 0), (0, 1))):
        H0[:m, m:] += par["w"] * omega**j * equal(diff, g)
    H0[m:, :m] = H0[:m, m:].conj().T
    pM = kpts[:, None] + (nM @ B)[None]
    pW = kpts[:, None] + (nW @ B)[None] - q[0]
    cubic = pM[..., 0]**3 - 3 * pM[..., 0] * pM[..., 1]**2
    kin_M = -A_M * ((pM**2).sum(-1) + par["warp"] * cubic)
    kin_W = par["top"] - A_W * (pW**2).sum(-1)
    H = np.repeat(H0[None], len(kpts), axis=0)
    d = np.arange(n)
    H[:, d, d] += np.concatenate([kin_M, kin_W], axis=1)
    return H, m


def levels(kpts, center, par):
    return np.linalg.eigvalsh(hamiltonian(kpts, center, par)[0])[:, ::-1]


def crossing(par):
    """W band-top energy at which the upper corner state changes layer."""
    lo, hi = -65.0, -15.0
    for _ in range(52):
        mid = (lo + hi) / 2
        H, m = hamiltonian(q[0], q[0], change(par, top=mid))
        state = np.linalg.eigh(H[0])[1][:, -1]
        if (abs(state[m:])**2).sum() > 0.5:
            hi = mid
        else:
            lo = mid
    return (lo + hi) / 2


def chern(par, N=24):
    """Upper-band Chern number, two upper bands, and mean W weight."""
    f = np.arange(N) / N - 0.5
    frac = np.stack(np.meshgrid(f, f, indexing="ij"), -1).reshape(-1, 2)
    center = np.zeros(2)
    H, m = hamiltonian(frac @ B, center, par)
    E, vec = np.linalg.eigh(H)
    u = vec[:, :, -1].reshape(N, N, -1)
    nM, nW = basis(center)
    labels = [(0, *x) for x in nM.tolist()] + [(1, *x) for x in nW.tolist()]
    place = {lab: i for i, lab in enumerate(labels)}

    def translated(states, s1, s2):
        index = [place.get((a, b + s1, c + s2), -1) for a, b, c in labels]
        zero = np.zeros(states.shape[:-1] + (1,), complex)
        return np.concatenate([states, zero], axis=-1)[..., index]

    ext = np.zeros((N + 1, N + 1, len(labels)), complex)
    ext[:N, :N] = u
    ext[N, :N] = translated(u[0], 1, 0)
    ext[:N, N] = translated(u[:, 0], 0, 1)
    ext[N, N] = translated(u[0, 0], 1, 1)
    U1 = (ext[:-1].conj() * ext[1:]).sum(-1)
    U2 = (ext[:, :-1].conj() * ext[:, 1:]).sum(-1)
    loop = U1[:, :-1] * U2[1:] * U1[:, 1:].conj() * U2[:-1].conj()
    C = -np.angle(loop).sum() / (2 * np.pi)
    assert abs(C - round(C)) < 0.01
    weight = (abs(u[..., m:])**2).sum(-1).mean()
    return int(round(C)), E[:, :-3:-1], weight


radii = np.concatenate([[0.0], np.geomspace(1e-3, 0.3, 28)])
theta = np.linspace(0, 2 * np.pi, 18, endpoint=False)
patch = np.array([(r * np.cos(t), r * np.sin(t)) for r in radii for t in theta])


def gaps(par, grid=None):
    """Direct and global gap of the two upper bands on the sampled points."""
    sets = [levels(c + patch, c, par)[:, :2] for c in (q[0], -q[0])]
    if grid is not None:
        sets.append(grid)
    E = np.concatenate(sets)
    return (E[:, 0] - E[:, 1]).min(), E[:, 0].min() - E[:, 1].max()


# Microscopic tunnelling: explicit atom sum in a commensurate bilayer.
def atom_sum(delta_J):
    unit = np.array([[1.0, 0.0], [0.5, np.sqrt(3) / 2]])
    iM = np.array([(i, j) for i in range(cells_M) for j in range(cells_M)])
    iW = np.array([(i, j) for i in range(-8, cells_W + 8)
                   for j in range(-8, cells_W + 8)])
    RM, RW = a_M * iM @ unit, a_W * iW @ unit
    rho = RM[:, None] - RW[None]
    z = (rho[..., 0] + 1j * rho[..., 1]) / a_M
    hop = np.exp(-(rho**2).sum(-1) / (2 * 0.25**2))
    hop = hop * z.conj()**abs(delta_J)
    KM = np.array([4 * np.pi / (3 * a_M), 0.0])
    KW = np.array([4 * np.pi / (3 * a_W), 0.0])
    right = hop @ np.exp(1j * RW @ KW)
    momenta = np.vstack([q, -2 * q[0]])
    return np.array([np.exp(-1j * RM @ (KM + p)) @ right for p in momenta])


J_M, J_W = 2 + 0.5, -2 - 0.5
amp = atom_sum(int(J_W - J_M))
phase_deg = np.rad2deg(np.angle(amp[1] / amp[0]))
assert np.allclose(amp[:3] / amp[0], omega**np.arange(3), atol=1e-5)
assert abs(amp[3] / amp[0]) < 1e-3
amp_equal_J = atom_sum(0)
assert np.allclose(amp_equal_J[:3] / amp_equal_J[0], 1, atol=1e-5)


# Tunnelling at the three threefold sites, and its winding about the zeros.
def tunnelling(r):
    return w0 * (np.exp(1j * r @ q.T) * omega**np.arange(3)).sum(-1)


sites = [np.array([0.0, -4 * np.pi * l / (3 * np.sqrt(3) * kappa)])
         for l in range(3)]
T_sites = [abs(tunnelling(s)) for s in sites]
assert T_sites[0] < 1e-10 and T_sites[2] < 1e-10
assert abs(T_sites[1] - 3 * w0) < 1e-10
circle_t = np.linspace(0, 2 * np.pi, 201)
circle = 0.1 * np.column_stack([np.cos(circle_t), np.sin(circle_t)])
winding = []
for l in (0, 2):
    ph = np.unwrap(np.angle(tunnelling(sites[l] + circle)))
    winding.append(int(round((ph[-1] - ph[0]) / (2 * np.pi))))
assert winding == [1, -1]


def corner_theory(V, phi, w):
    E = -eps_M + 2 * V * np.cos(phi - 2 * np.pi * np.arange(3) / 3)
    g = E[0] - E[1]
    slope = A_M * kappa * np.sqrt(3) * w / np.sqrt(g**2 + 3 * w**2)
    return E, E[0] - 3 * w**2 / g, slope


def measured_slope(par):
    dk = 1e-4
    E = levels(q[0] + np.array([dk, 0]), q[0], par)[0]
    return (E[0] - E[1]) / (2 * dk)


E_l, top_theory, slope_theory = corner_theory(V0, phi0, w0)
top_c = crossing(base)
critical = change(base, top=top_c)
E_cross = levels(q[0], q[0], critical)[0]
assert E_cross[0] - E_cross[1] < 1e-8
assert abs(top_c - top_theory) < 1.5  # omitted plane waves, mostly order V^2
slope = measured_slope(critical)
assert abs(slope / slope_theory - 1) < 0.12  # same omitted waves

# Weak-potential limit: closed formulas must become accurate.
weak = change(base, V=0.5, w=0.05)
weak["top"] = crossing(weak)
_, weak_top, weak_slope = corner_theory(0.5, phi0, 0.05)
assert abs(weak["top"] - weak_top) < 0.03
assert abs(measured_slope(weak) / weak_slope - 1) < 0.03
weak_split = levels(-q[0], -q[0], weak)[0, 0] - levels(q[0], q[0], weak)[0, 0]
weak_split_theory = 7 * 0.05**2 / (12 * eps_W)
assert abs(weak_split / weak_split_theory - 1) < 0.06

# Topology before and after inversion
x = 3.0
before, after = change(base, top=top_c - x), change(base, top=top_c + x)
C_before, E_before, weight_before = chern(before)
C_after, E_after, weight_after = chern(after)
assert C_before == 0 and C_after == -1
direct, global_gap = gaps(after, E_after)
assert direct > 0 and global_gap < 0
x_small = 0.1
_, small_global = gaps(change(base, top=top_c + x_small))
assert small_global > 0
split = levels(-q[0], -q[0], critical)[0, 0] - E_cross[0]

# Move the M orbital to the other zero and to the maximum of T.
opposite = change(base, phi=phi0 - 2 * np.pi / 3)
opposite["top"] = crossing(opposite) + x
C_opposite = chern(opposite)[0]
assert C_opposite == 1
allowed = change(base, phi=phi0 + 2 * np.pi / 3)


def allowed_gap(top):
    E = levels(q[0], q[0], change(allowed, top=top))[0]
    return E[0] - E[1]


fit = minimize_scalar(allowed_gap, bounds=(E_l[0] - 6, E_l[0] + 6),
                      method="bounded")
assert abs(fit.fun / (2 * np.sqrt(3) * w0) - 1) < 0.04
C_allowed = chern(change(allowed, top=fit.x + x))[0]
assert C_allowed == 0

# The position of a weak W potential must not change the result.
C_W = [chern(change(after, VW=3.0, phiW=s * 2 * np.pi / 3))[0]
       for s in (-1, 0, 1)]
assert C_W == [-1, -1, -1]

# Trigonal warping, sized by a one-orbital triangular band. That band has the
# negative sign, which raises the M energy at q[0]; the positive sign is run
# for comparison.
warp_size = a_M / (2 * np.sqrt(3))
warp_results = []
for sign in (1, -1):
    par = change(base, warp=sign * warp_size)
    critical_top = crossing(par)
    par["top"] = critical_top + x
    C, E, _ = chern(par)
    assert C == -1
    warp_results.append((critical_top, gaps(par, E)[1]))
assert warp_results[0][1] > global_gap > warp_results[1][1]

# Device numbers and neglected effects
lever = layer_distance * eps_hbn / eps_tmd
field_c = (top_c + offset0) / (1000 * lever)
area = np.sqrt(3) / 2 * period**2
density = 2 / area
coulomb = const.e / (4 * np.pi * const.epsilon_0 * eps_tmd * period) * 1e12
charging = const.e * density * layer_distance / (
    const.epsilon_0 * eps_tmd) * 1e12
feedback = (weight_after - weight_before) * charging
w_spin, spin_split = 10.0, 450.0
spin_shift = (3 * w_spin)**2 / spin_split
breakdown = 1.0
temperature = 0.3
thermal = const.k * temperature / const.e * 1000


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("MoTe2 lattice constant", a_M, "nm")
show("WSe2 lattice constant", a_W, "nm")
show("moire period", period, "nm")
show("corner momentum kappa", kappa, "1/nm")
print(f"masses M, W: {mass_M}, {mass_W} electron masses")
print(f"V, w: {V0}, {w0} meV; phi: {np.rad2deg(phi0):.1f} degrees")
print(f"corner kinetic energies M, W: {eps_M:.2f}, {eps_W:.2f} meV")
show("atom-sum phase step of tunnelling", phase_deg, "degrees")
print("|T| at MM, maximum, other zero:",
      f"{T_sites[0]:.2f}, {T_sites[1]:.2f}, {T_sites[2]:.2f} meV")
print("winding of T at MM, other zero:", *winding)
print("corner levels l=0,1,2:", *[f"{e:.2f}" for e in E_l], "meV")
show("level distance g", E_l[0] - E_l[1], "meV")
show("critical W top, closed formula", top_theory, "meV")
show("critical W top, plane waves", top_c, "meV")
show("Dirac slope, closed formula", slope_theory, "meV nm")
show("Dirac slope, plane waves", slope, "meV nm")
show("Dirac velocity", slope * 1e-12 * const.e / const.hbar, "m/s", 3)
show("zero-field band offset", offset0, "meV")
print(f"layer distance: {layer_distance} nm; eps hBN, TMD: {eps_hbn}, {eps_tmd}")
show("field lever arm", lever, "e nm")
show("critical field in hBN, W side", field_c, "V/nm")
show("critical field in hBN, W side", field_c * 10, "MV/cm")
show("W top shift from crossing, x", x, "meV")
show("field step for x", x / lever, "mV/nm")
print("Chern number before, after:", C_before, C_after)
print("Chern number, M on other zero, on T maximum:", C_opposite, C_allowed)
print("Chern numbers for three W potential sites (3 meV):", *C_W)
show("avoided crossing on T maximum, plane waves", fit.fun, "meV")
show("avoided crossing, 2 sqrt(3) w", 2 * np.sqrt(3) * w0, "meV")
show("first M band width before inversion", np.ptp(E_before[:, 0]), "meV")
show("direct gap at x, sampled points", direct, "meV", 3)
show("global gap at x (negative = overlap)", global_gap, "meV", 3)
show("global gap at x = 0.1 meV", small_global, "meV", 3)
show("corner-minimum splitting, plane waves", split, "meV", 3)
show("corner-minimum splitting, weak-V formula",
     7 * w0**2 / (12 * eps_W), "meV", 3)
show("weak-V test ratio, plane waves/formula", weak_split / weak_split_theory)
show("warping energy at corner", eps_M * warp_size * kappa, "meV", 3)
print("critical W top with warping +, -:",
      *[f"{r[0]:.2f}" for r in warp_results], "meV")
print("global gap at x with warping +, -:",
      *[f"{r[1]:.2f}" for r in warp_results], "meV")
show("critical field / rough 1 V/nm breakdown", field_c / breakdown, "", 3)
show("hole density at two per cell", density * 1e14, "1/cm2", 3)
show("Coulomb energy at one period, TMD permittivity", coulomb, "meV", 3)
print("mean W weight before, after:",
      f"{weight_before:.4f}, {weight_after:.4f}")
show("interlayer charging for full transfer", charging, "meV", 3)
show("charge-transfer feedback, all holes in upper band", feedback, "meV", 3)
print(f"rough spin-conserving w, WSe2 splitting: {w_spin}, {spin_split} meV")
show("upper size of shift from lower W spin band", spin_shift, "meV", 3)
show("thermal energy at 0.3 K", thermal, "meV", 3)
print("success")
```

It prints:

```
MoTe2 lattice constant: 0.355 nm
WSe2 lattice constant: 0.3313 nm
moire period: 4.97 nm
corner momentum kappa: 0.8428 1/nm
masses M, W: 0.6, 0.4 electron masses
V, w: 5.0, 1.5 meV; phi: 15.0 degrees
corner kinetic energies M, W: 45.11, 67.66 meV
atom-sum phase step of tunnelling: 120 degrees
|T| at MM, maximum, other zero: 0.00, 4.50, 0.00 meV
winding of T at MM, other zero: 1 -1
corner levels l=0,1,2: -35.45 -47.69 -52.18 meV
level distance g: 12.25 meV
critical W top, closed formula: -36 meV
critical W top, plane waves: -35.11 meV
Dirac slope, closed formula: 11.11 meV nm
Dirac slope, plane waves: 10.62 meV nm
Dirac velocity: 1.61e+04 m/s
zero-field band offset: 220 meV
layer distance: 0.7 nm; eps hBN, TMD: 3.0, 7.0
field lever arm: 0.3 e nm
critical field in hBN, W side: 0.6163 V/nm
critical field in hBN, W side: 6.163 MV/cm
W top shift from crossing, x: 3 meV
field step for x: 10 mV/nm
Chern number before, after: 0 -1
Chern number, M on other zero, on T maximum: 1 0
Chern numbers for three W potential sites (3 meV): -1 -1 -1
avoided crossing on T maximum, plane waves: 5.182 meV
avoided crossing, 2 sqrt(3) w: 5.196 meV
first M band width before inversion: 35.81 meV
direct gap at x, sampled points: 1.39 meV
global gap at x (negative = overlap): -1.48 meV
global gap at x = 0.1 meV: 0.0163 meV
corner-minimum splitting, plane waves: 0.0163 meV
corner-minimum splitting, weak-V formula: 0.0194 meV
weak-V test ratio, plane waves/formula: 0.9839
warping energy at corner: 3.9 meV
critical W top with warping +, -: -38.81 -31.32 meV
global gap at x with warping +, -: 1.07 -8.77 meV
critical field / rough 1 V/nm breakdown: 0.616
hole density at two per cell: 9.35e+12 1/cm2
Coulomb energy at one period, TMD permittivity: 41.4 meV
mean W weight before, after: 0.0019, 0.0174
interlayer charging for full transfer: 169 meV
charge-transfer feedback, all holes in upper band: 2.62 meV
rough spin-conserving w, WSe2 splitting: 10.0, 450.0 meV
upper size of shift from lower W spin band: 2 meV
thermal energy at 0.3 K: 0.0259 meV
success
```
